# The Projected Energy of a Walker-Sampled State Is Not Variational: a numerical check

```python
"""Is the projected energy of a walker-sampled vector variational?

Result under test, for symmetric H with lowest eigenvalue E0:
  projected energy  E_P(v) = (H v)_0 / v_0          is NOT a bound;
  its initiator bias is    E_P - E0 = x.K / N0  with the shift held at E0;
  replica quotient  E[v.H w] / E[v.w] = R(mean v) >= E0 for independent v, w
  with equal means.
Symbols: index 0 is the reference determinant, N0 its pinned population,
x the exact amplitude ratios psi_i/psi_0, K_i the mean signed rate of
spawned walkers discarded on determinant i, R the Rayleigh quotient.
Energies are in Ry and imaginary time is in 1/Ry (hbar = 1).
"""
import numpy as np
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
rng = np.random.default_rng(20417)
CHAINS, BURN, STEPS = 12000, 150, 400
TAU, THRESHOLD = 0.1, 3


def model(coupling):
    return np.array([[0.0, -0.30, -0.25],
                     [-0.30, 1.0, coupling],
                     [-0.25, coupling, 1.2]])


def ground(h):
    values, vectors = np.linalg.eigh(h)
    return values[0], vectors[:, 0] / vectors[0, 0]


def projected(h, v):
    return (h @ v)[0] / v[0]


def rayleigh(h, v):
    return v @ h @ v / (v @ v)


def stochastic_round(a):
    low = np.floor(a)
    return low + (rng.random(a.shape) < a - low)


def ratio_and_error(num, den):
    ratio = num.mean() / den.mean()
    scatter = np.std(num - ratio * den, ddof=1)
    return ratio, scatter / abs(den.mean()) / np.sqrt(len(num))


def simulate(h, n_ref, initiator):
    """Independent integer-walker chains, reference and shift pinned."""
    e0, psi = ground(h)
    half = CHAINS // 2
    v = np.zeros((3, CHAINS))
    v[0] = n_ref
    sum_v = np.zeros_like(v)
    sum_lost = np.zeros((2, CHAINS))
    pair_num, pair_den = np.zeros(half), np.zeros(half)
    snap_num, snap_den = np.zeros(CHAINS), np.zeros(CHAINS)
    for step in range(BURN + STEPS):
        change = np.zeros_like(v)
        lost = np.zeros((2, CHAINS))
        for i, j in ((1, 2), (2, 1)):
            from_ref = stochastic_round(-TAU * h[i, 0] * v[0])
            from_other = stochastic_round(-TAU * h[i, j] * v[j])
            death = stochastic_round(-TAU * (h[i, i] - e0) * v[i])
            if initiator:
                blocked = (v[i] == 0) & (np.abs(v[j]) <= THRESHOLD)
                lost[i - 1] = np.where(blocked, from_other, 0.0)
            change[i] = from_ref + from_other - lost[i - 1] + death
        if step >= BURN:
            hv = h @ v
            sum_v += v
            sum_lost += lost
            one_num = np.sum(v[:, :half] * hv[:, half:], axis=0)
            one_den = np.sum(v[:, :half] * v[:, half:], axis=0)
            pair_num += one_num
            pair_den += one_den
            one_snap_num = np.sum(v * hv, axis=0)
            one_snap_den = np.sum(v * v, axis=0)
            snap_num += one_snap_num
            snap_den += one_snap_den
        v = v + change
    chain_v = sum_v / STEPS
    chain_rate = sum_lost / STEPS / TAU
    energy = (h[0] @ chain_v) / n_ref
    predicted = psi[1:] @ chain_rate / n_ref
    mismatch = energy - e0 - predicted
    good = one_den > 0
    return {
        "e": energy.mean(),
        "err": energy.std(ddof=1) / np.sqrt(CHAINS),
        "bias": energy.mean() - e0,
        "predicted": predicted.mean(),
        "mismatch": mismatch.mean(),
        "mismatch_err": mismatch.std(ddof=1) / np.sqrt(CHAINS),
        "mean": chain_v.mean(axis=1),
        "rate": chain_rate.mean(axis=1),
        "replica": ratio_and_error(pair_num / STEPS, pair_den / STEPS),
        "snapshot": ratio_and_error(snap_num / STEPS, snap_den / STEPS),
        "below": np.mean(one_num[good] / one_den[good] < e0),
        "lowest_snapshot": np.min(one_snap_num / one_snap_den),
    }


H = model(0.50)
E0, psi = ground(H)
print(f"diagonal energies: {H[0,0]:.2f}, {H[1,1]:.2f}, {H[2,2]:.2f} Ry")
print(f"couplings H01, H02, H12: {H[0,1]:.2f}, {H[0,2]:.2f}, {H[1,2]:.2f} Ry")
print(f"exact ground energy: {E0:.6f} Ry = {E0*RY_EV:.4f} eV")
print(f"exact amplitude ratios x1, x2: {psi[1]:.5f}, {psi[2]:.5f}")

# Order and sign of the errors, evaluated from the definitions.
direction = np.array([0.0, 1.0, 1.0])
for eps in (0.10, 0.05):
    plus, minus = psi + eps * direction, psi - eps * direction
    ep, em = projected(H, plus) - E0, projected(H, minus) - E0
    rp, rm = rayleigh(H, plus) - E0, rayleigh(H, minus) - E0
    curvature = direction @ (H - E0 * np.eye(3)) @ direction
    assert abs(ep - eps * (H[0, 1] + H[0, 2])) < 1e-12
    assert abs(ep + em) < 1e-12 and min(ep, em) < 0
    assert abs(rp - eps**2 * curvature / (plus @ plus)) < 1e-12
    assert min(rp, rm) > 0
    print(f"amplitude error +/-{eps:.2f}: projected {ep:+.5f}, {em:+.5f} Ry")
    print(f"   Rayleigh {rp:+.5f}, {rm:+.5f} Ry")

# Adding vectors averages the projected energy with reference weights.
u, w = np.array([1.0, 0.4, 0.0]), np.array([3.0, 0.0, 0.6])
eu, ew, esum = projected(H, u), projected(H, w), projected(H, u + w)
assert abs(esum - (u[0] * eu + w[0] * ew) / (u[0] + w[0])) < 1e-12
assert abs(esum - (eu + ew) / 2) > 1e-3
print(f"vectors u=(1,0.4,0), w=(3,0,0.6): E_P {eu:.4f}, {ew:.4f} Ry")
print(f"   E_P(u+w) {esum:.4f} Ry, plain mean {(eu+ew)/2:.4f} Ry")

# A fixed subspace gives a bound; a one-way cut need not.
ritz, sub_vector = ground(H[:2, :2])
fixed_projected = projected(H, np.append(sub_vector, 0.0))
assert abs(fixed_projected - ritz) < 1e-12 and ritz > E0
cut = H.copy()
cut[2, 1] = 0.0
cut_values, cut_vectors = np.linalg.eig(cut)
k = np.argmin(cut_values.real)
cut_energy = cut_values[k].real
assert abs(projected(H, cut_vectors[:, k].real) - cut_energy) < 1e-10
assert cut_energy < E0
print(f"fixed subspace of determinants 0,1: E_P {fixed_projected:.6f} Ry")
print(f"one-way cut of flow 1->2: E_P {cut_energy:.6f} Ry")

# Walker dynamics with and without the initiator rule.
print(f"chains {CHAINS}, sampled steps {STEPS}, burn-in steps {BURN}")
print(f"time step {TAU} 1/Ry, initiator if population > {THRESHOLD}")
full = simulate(H, 5, False)
small = simulate(H, 5, True)
for name, run in (("no initiator rule", full), ("initiator rule", small)):
    rep, rep_err = run["replica"]
    snap, snap_err = run["snapshot"]
    mean_r = rayleigh(H, run["mean"])
    assert abs(rep - mean_r) < 5 * rep_err
    assert snap - rep > 5 * np.hypot(rep_err, snap_err)
    assert run["lowest_snapshot"] >= E0 - 1e-12
    assert run["below"] > 0.05
    print(f"{name}, N0 = 5:")
    print(f"   mean populations: {run['mean'][1]:.4f}, {run['mean'][2]:.4f}")
    print(f"   projected energy: {run['e']:.5f} +/- {run['err']:.5f} Ry")
    print(f"   projected minus exact: {run['bias']:+.5f} Ry")
    print(f"   replica quotient: {rep:.5f} +/- {rep_err:.5f} Ry")
    print(f"   replica minus exact: {rep-E0:+.5f} Ry")
    print(f"   Rayleigh of mean vector: {mean_r:.5f} Ry")
    print(f"   snapshot quotient: {snap:.5f} +/- {snap_err:.5f} Ry")
    print(f"   single pairs below exact: {100*run['below']:.1f} percent")
assert abs(full["bias"]) < 5 * full["err"]
assert abs(full["replica"][0] - E0) < 5 * full["replica"][1]
assert small["bias"] < -5 * small["err"]
assert small["replica"][0] - E0 > 5 * small["replica"][1]
print(f"initiator projected energy: {small['e']*RY_EV:.4f} eV")
print(f"initiator replica quotient: {small['replica'][0]*RY_EV:.4f} eV")

# Population dependence, and reversal of the frustrated coupling.
medium = simulate(H, 20, True)
large = simulate(H, 100, True)
H_rev = model(-0.50)
reverse = simulate(H_rev, 5, True)
print("initiator bias, measured / from discarded flux:")
cases = (("N0=5", small), ("N0=20", medium), ("N0=100", large),
         ("N0=5, H12=-0.50 Ry", reverse))
for name, run in cases:
    assert abs(run["mismatch"]) < 5 * run["mismatch_err"]
    print(f"   {name}: {run['bias']:+.5f} +/- {run['err']:.5f}"
          f" / {run['predicted']:+.5f} Ry")
print(f"discarded rates K1, K2 at N0=5: {small['rate'][0]:+.4f}, "
      f"{small['rate'][1]:+.4f} Ry")
print(f"same with H12=-0.50 Ry: {reverse['rate'][0]:+.4f}, "
      f"{reverse['rate'][1]:+.4f} Ry")
e_rev, psi_rev = ground(H_rev)
print(f"exact energy with H12=-0.50 Ry: {e_rev:.6f} Ry")
print(f"its amplitude ratios: {psi_rev[1]:.5f}, {psi_rev[2]:.5f}")
assert abs(medium["bias"]) < abs(small["bias"])
assert abs(large["bias"]) < 0.1 * abs(small["bias"])
assert np.all(small["rate"] < 0) and np.all(psi[1:] > 0)
assert np.all(reverse["rate"] > 0) and np.all(psi_rev[1:] > 0)
assert reverse["bias"] > 5 * reverse["err"]
print("success")
```

Output:

```
diagonal energies: 0.00, 1.00, 1.20 Ry
couplings H01, H02, H12: -0.30, -0.25, 0.50 Ry
exact ground energy: -0.094214 Ry = -1.2818 eV
exact amplitude ratios x1, x2: 0.22576, 0.10595
amplitude error +/-0.10: projected -0.05500, +0.05500 Ry
   Rayleigh +0.02950, +0.03336 Ry
amplitude error +/-0.05: projected -0.02750, +0.02750 Ry
   Rayleigh +0.00770, +0.00819 Ry
vectors u=(1,0.4,0), w=(3,0,0.6): E_P -0.1200, -0.0500 Ry
   E_P(u+w) -0.0675 Ry, plain mean -0.0850 Ry
fixed subspace of determinants 0,1: E_P -0.083095 Ry
one-way cut of flow 1->2: E_P -0.103440 Ry
chains 12000, sampled steps 400, burn-in steps 150
time step 0.1 1/Ry, initiator if population > 3
no initiator rule, N0 = 5:
   mean populations: 1.1303, 0.5258
   projected energy: -0.09411 +/- 0.00012 Ry
   projected minus exact: +0.00011 Ry
   replica quotient: -0.09416 +/- 0.00015 Ry
   replica minus exact: +0.00005 Ry
   Rayleigh of mean vector: -0.09421 Ry
   snapshot quotient: 0.00105 +/- 0.00016 Ry
   single pairs below exact: 47.8 percent
initiator rule, N0 = 5:
   mean populations: 1.1646, 0.7198
   projected energy: -0.10586 +/- 0.00011 Ry
   projected minus exact: -0.01165 Ry
   replica quotient: -0.09202 +/- 0.00010 Ry
   replica minus exact: +0.00220 Ry
   Rayleigh of mean vector: -0.09217 Ry
   snapshot quotient: -0.01698 +/- 0.00013 Ry
   single pairs below exact: 47.0 percent
initiator projected energy: -1.4403 eV
initiator replica quotient: -1.2520 eV
initiator bias, measured / from discarded flux:
   N0=5: -0.01165 +/- 0.00011 / -0.01171 Ry
   N0=20: -0.00005 +/- 0.00004 / -0.00014 Ry
   N0=100: -0.00001 +/- 0.00001 / +0.00000 Ry
   N0=5, H12=-0.50 Ry: +0.01653 +/- 0.00028 / +0.01644 Ry
discarded rates K1, K2 at N0=5: -0.1361, -0.2625 Ry
same with H12=-0.50 Ry: +0.0829, +0.1590 Ry
exact energy with H12=-0.50 Ry: -0.194388 Ry
its amplitude ratios: 0.38385, 0.31693
success
```
